# The Zeldovich factor for ferroelectric nucleation, derived in two ways: test program

```python
# Result under test: steady nucleation rate per wall site
#     J = Z * beta(n*) * exp(-G*/kT),   Z = sqrt(-G''(n*) / (2 pi kT))
# n: switched cells in a one-cell-thick terrace on a ferroelectric wall
# G(n) = edge*sqrt(n) - drive*n: free energy (eV), maximum G* at n*
# beta(n) = 4*flip*sqrt(n): rate of adding a cell; removal by detailed balance
# The rate is checked against the full master equation, solved numerically.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import erf

e = const.e
kB = const.k / e                      # eV/K

# Inputs: rough hafnia-like values and assumed model parameters
P_uC, E_MV, T = 20.0, 1.0, 300.0      # uC/cm2, MV/cm, K
cell_nm, wall_mJ = 0.51, 40.0         # nm, mJ/m2
attempt, flip_barrier = 1e12, 0.20    # 1/s, eV
eps_r, facet_nm = 30.0, 10.0
T_use, E_break = 358.0, 4.0           # K, MV/cm

P = P_uC * 1e-2                       # C/m2
t = cell_nm * 1e-9                    # m
edge = 4 * t**2 * wall_mJ * 1e-3 / e  # eV
kT = kB * T


def drive_energy(field_MV):
    return 2 * P * field_MV * 1e8 * t**3 / e


def flip_rate(temp):
    return attempt * np.exp(-flip_barrier / (kB * temp))


def chain(edge_, drive_, kT_, flip_, nmax=80):
    """Steady flux per site from the master equation; also rates."""
    n = np.arange(1, nmax + 1)
    G = edge_ * np.sqrt(n) - drive_ * n
    beta = 4 * flip_ * np.sqrt(n)
    alpha = np.zeros(nmax)
    alpha[1:] = beta[:-1] * np.exp(np.diff(G) / kT_)
    a, b = alpha[1:-1], beta[1:-1]
    ab = np.zeros((3, nmax - 2))
    ab[0, 1:] = a[1:]
    ab[1] = -(a + b)
    ab[2, :-1] = b[:-1]
    rhs = np.zeros(nmax - 2)
    rhs[0] = -beta[0] * np.exp(-G[0] / kT_)
    f = solve_banded((1, 1), ab, rhs)
    return b[-1] * f[-1], n, alpha, beta


def zeldovich_rate(edge_, drive_, kT_, flip_):
    nc = (edge_ / (2 * drive_))**2
    Gc = edge_**2 / (4 * drive_)
    Zc = np.sqrt(Gc / (4 * np.pi * kT_)) / nc
    return Zc * 4 * flip_ * np.sqrt(nc) * np.exp(-Gc / kT_), nc, Gc, Zc


def numerical_top(G, kT_):
    """Maximum and Zeldovich factor of any G(n), by search and differences."""
    r = minimize_scalar(lambda s: -G(s * s), bounds=(1.0, 12.0),
                        method="bounded", options={"xatol": 1e-9})
    nc, h = r.x**2, 0.05
    curv = (G(nc + h) - 2 * G(nc) + G(nc - h)) / h**2
    return nc, G(nc), np.sqrt(-curv / (2 * np.pi * kT_))


drive = drive_energy(E_MV)
flip = flip_rate(T)
J, n_c, G_c, Z = zeldovich_rate(edge, drive, kT, flip)
beta_c = 4 * flip * np.sqrt(n_c)


def G_model(n):
    return edge * np.sqrt(n) - drive * n


# Critical size, barrier and curvature from the free energy itself
top = numerical_top(G_model, kT)
assert np.allclose(top, (n_c, G_c, Z), rtol=1e-4)

# Continuum diffusion integral against the saddle formula
integral = quad(lambda n: np.exp((G_model(n) - G_c) / kT) / np.sqrt(n / n_c),
                1e-9, 200.0, points=[n_c], limit=200)[0]
assert abs(integral * Z - 1) < 1e-6

# Full discrete master equation against the Zeldovich rate
J_chain, sizes, alpha, beta = chain(edge, drive, kT, flip)
assert abs(J_chain / J - 1) < 1e-4

# Diffusion coefficient from the step variance near the top
i_c = int(round(n_c)) - 1
D_variance = 0.5 * (alpha[i_c] + beta[i_c])
assert abs(D_variance / beta[i_c] - 1) < 0.03

# Probability of growing out before shrinking to one cell
a_in, b_in = alpha[1:-1], beta[1:-1]
ab = np.zeros((3, len(a_in)))
ab[0, 1:] = b_in[:-1]
ab[1] = -(a_in + b_in)
ab[2, :-1] = a_in[1:]
rhs = np.zeros(len(a_in))
rhs[-1] = -b_in[-1]
q = np.concatenate(([0.0], solve_banded((1, 1), ab, rhs), [1.0]))
q_theory = 0.5 * (1 + erf(np.sqrt(drive / kT)
                          * (np.sqrt(sizes - 0.5) - np.sqrt(n_c))))
assert np.max(np.abs(q - q_theory)) < 2e-3
gain = q[i_c + 1] - q[i_c]
assert abs(gain / Z - 1) < 0.03

# Compact three-dimensional nucleus: first correction to the saddle
B3, n3 = 40.0, 60.0                   # barrier in kT, critical size
Z3 = np.sqrt(B3 / (3 * np.pi)) / n3
int3 = quad(lambda n: (n / n3)**(-2 / 3) * np.exp(
    B3 * (3 * (n / n3)**(2 / 3) - 2 * n / n3 - 1)),
    0.01 * n3, 4 * n3, points=[n3], limit=200)[0]
corr3 = int3 * Z3 - 1
assert abs(corr3 - 5 / (36 * B3)) < 2e-4

# Field slope from the master equation
d = 0.01
J_up = chain(edge, drive * np.exp(d), kT, flip)[0]
J_dn = chain(edge, drive * np.exp(-d), kT, flip)[0]
slope = np.log(J_up / J_dn) / (2 * d)
assert abs(slope / (G_c / kT + 0.5) - 1) < 1e-3
J_10 = chain(edge, 1.1 * drive, kT, flip)[0]

# Start-up lag: slowest relaxation of the size distribution
decay = eigh_tridiagonal(a_in + b_in, -np.sqrt(b_in[:-1] * a_in[1:]),
                         eigvals_only=True)[0]
lag = 1 / decay
sites = (facet_nm / cell_nm)**2
wait = 1 / (J * sites)
assert 0 < lag < 0.01 * wait

# End charges: two strips of density +2P and -2P, lengths in cell edges
nodes, weights = np.polynomial.legendre.leggauss(60)
y = 0.5 * (nodes + 1)
v, wv = y**2, weights * y             # v = y^2 softens the logarithm


def strip_pair(s, gap):
    rho = np.sqrt(v**2 + gap**2)
    inner = s * np.arcsinh(s / rho) - np.sqrt(s**2 + rho**2) + rho
    return 4 * np.sum(wv * (1 - v) * inner)


def charge_shape(s):
    return strip_pair(s, 0.0) - strip_pair(s, s)


direct = dblquad(lambda u, z: 4 * (4 - u) * (1 - z)
                 / np.sqrt(u * u + z * z + 16), 0, 1, 0, 4)[0]
assert abs(strip_pair(4.0, 4.0) / direct - 1) < 1e-6
s_c = np.sqrt(n_c)
K = (2 * P * t)**2 * t / (4 * np.pi * const.epsilon_0 * eps_r) / e
F_c = charge_shape(s_c)
charge_energy = K * F_c


def G_charge(n):
    s = np.sqrt(n)
    return G_model(n) + K * (charge_shape(s) - s * F_c / s_c)


n_q, G_q, Z_q = numerical_top(G_charge, kT)
J_q = Z_q * 4 * flip * np.sqrt(n_q) * np.exp(-G_q / kT)

# Edge wandering: sum over jumps between neighbouring edge columns
bond = edge / 4
jumps = np.arange(-60, 61)
jump_sum = np.sum(np.exp(-bond * np.abs(jumps) / kT))
assert abs(jump_sum * np.tanh(bond / (2 * kT)) - 1) < 1e-10
edge_rough = 4 * (bond - kT * np.log(jump_sum))
J_r, n_r, G_r, Z_r = zeldovich_rate(edge_rough, drive, kT, flip)

# Temperature of use and higher fields
J_hot, _, _, Z_hot = zeldovich_rate(edge, drive, kB * T_use, flip_rate(T_use))
field_rows = []
for field in (1.0, 2.0, 3.0):
    g = drive_energy(field)
    Jz, nz, Gz, Zz = zeldovich_rate(edge, g, kT, flip)
    field_rows.append((field, nz, Gz, Zz, chain(edge, g, kT, flip)[0] / Jz))
assert abs(field_rows[2][4] - 1) > abs(field_rows[0][4] - 1)

print(f"Polarization: {P_uC:.0f} uC/cm2")
print(f"Field: {E_MV:.1f} MV/cm")
print(f"Temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"Cell edge: {cell_nm:.2f} nm")
print(f"Effective wall energy: {wall_mJ:.0f} mJ/m2")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Cell-flip barrier: {flip_barrier:.2f} eV")
print(f"Flip rate per edge site: {flip:.3e} 1/s")
print(f"Edge coefficient a: {edge:.4f} eV")
print(f"Field energy per cell g: {drive:.5f} eV")
print(f"Critical size n*: {n_c:.2f} cells")
print(f"Critical terrace side: {s_c * cell_nm:.2f} nm")
print(f"Barrier G*: {G_c:.4f} eV = {G_c / kT:.2f} kT")
print(f"Curvature G'' at n*: {-drive / (2 * n_c):.4e} eV")
print(f"Zeldovich factor Z: {Z:.4f}; 1/Z = {1 / Z:.2f} cells")
print(f"Addition rate at n*: {beta_c:.3e} 1/s")
print(f"exp(-G*/kT): {np.exp(-G_c / kT):.3e}")
print(f"Rate per site, Zeldovich: {J:.4f} 1/s")
print(f"Rate per site, master equation: {J_chain:.4f} 1/s")
print(f"Relative difference of rates: {J_chain / J - 1:.1e}")
print(f"Step-variance D / beta near n*: {D_variance / beta[i_c]:.4f}")
print(f"Grow-out probability at n={i_c + 1}: {q[i_c]:.4f}")
print(f"Grow-out probability at n={i_c + 2}: {q[i_c + 1]:.4f}")
print(f"Gain per added cell: {gain:.4f}")
print(f"3D test: barrier {B3:.0f} kT, n* = {n3:.0f}, Z = {Z3:.4f}")
print(f"3D correction: numeric {corr3:.5f}, 5kT/36G* {5 / 36 / B3:.5f}")
print(f"Facet: {facet_nm:.0f} nm x {facet_nm:.0f} nm, {sites:.0f} sites")
print(f"Mean wait on facet: {wait * 1e3:.3f} ms")
print(f"Start-up relaxation time: {lag * 1e9:.2f} ns")
print(f"d ln J / d ln E: {slope:.3f}")
print(f"Rate factor for 10% more field: {J_10 / J_chain:.2f}")
print(f"Relative permittivity for end charges: {eps_r:.0f}")
print(f"End-charge energy at n*: {charge_energy:.3f} eV")
print(f"Total edge cost at n*: {edge * s_c:.3f} eV")
print(f"With charge log: n* = {n_q:.1f}, G* = {G_q:.4f} eV, Z = {Z_q:.4f}")
print(f"With charge log: rate factor {J_q / J:.3f}")
print(f"Edge wandering: edge coefficient {edge_rough:.4f} eV")
print(f"Edge wandering: n* = {n_r:.1f}, G* = {G_r:.4f} eV, Z = {Z_r:.4f}")
print(f"Edge wandering: rate factor {J_r / J:.2f}")
print(f"At {T_use:.0f} K: Z = {Z_hot:.4f}, rate factor {J_hot / J:.1f}")
print(f"At {T_use:.0f} K: mean wait {1e3 / (J_hot * sites):.4f} ms")
for field, nz, Gz, Zz, ratio in field_rows:
    print(f"{field:.0f} MV/cm: n*={nz:.2f}, G*={Gz:.3f} eV, Z={Zz:.3f}, "
          f"chain/formula={ratio:.4f}")
print(f"Rough breakdown field: {E_break:.0f} MV/cm")
print(f"Field / breakdown field: {E_MV / E_break:.2f}")
print("no test failed")
```

Running it gives:

```
Polarization: 20 uC/cm2
Field: 1.0 MV/cm
Temperature: 300 K; kT = 0.02585 eV
Cell edge: 0.51 nm
Effective wall energy: 40 mJ/m2
Attempt frequency: 1.0e+12 1/s
Cell-flip barrier: 0.20 eV
Flip rate per edge site: 4.367e+08 1/s
Edge coefficient a: 0.2597 eV
Field energy per cell g: 0.03312 eV
Critical size n*: 15.38 cells
Critical terrace side: 2.00 nm
Barrier G*: 0.5093 eV = 19.70 kT
Curvature G'' at n*: -1.0767e-03 eV
Zeldovich factor Z: 0.0814; 1/Z = 12.28 cells
Addition rate at n*: 6.850e+09 1/s
exp(-G*/kT): 2.780e-09
Rate per site, Zeldovich: 1.5503 1/s
Rate per site, master equation: 1.5503 1/s
Relative difference of rates: 1.9e-08
Step-variance D / beta near n*: 1.0020
Grow-out probability at n=15: 0.4278
Grow-out probability at n=16: 0.5100
Gain per added cell: 0.0822
3D test: barrier 40 kT, n* = 60, Z = 0.0343
3D correction: numeric 0.00357, 5kT/36G* 0.00347
Facet: 10 nm x 10 nm, 384 sites
Mean wait on facet: 1.678 ms
Start-up relaxation time: 3.76 ns
d ln J / d ln E: 20.201
Rate factor for 10% more field: 6.29
Relative permittivity for end charges: 30
End-charge energy at n*: 0.678 eV
Total edge cost at n*: 1.019 eV
With charge log: n* = 29.2, G* = 0.5642 eV, Z = 0.0521
With charge log: rate factor 0.106
Edge wandering: edge coefficient 0.2429 eV
Edge wandering: n* = 13.5, G* = 0.4455 eV, Z = 0.0871
Edge wandering: rate factor 11.80
At 358 K: Z = 0.0745, rate factor 78.0
At 358 K: mean wait 0.0215 ms
1 MV/cm: n*=15.38, G*=0.509 eV, Z=0.081, chain/formula=1.0000
2 MV/cm: n*=3.84, G*=0.255 eV, Z=0.230, chain/formula=1.0006
3 MV/cm: n*=1.71, G*=0.170 eV, Z=0.423, chain/formula=1.0278
Rough breakdown field: 4 MV/cm
Field / breakdown field: 0.25
no test failed
```
